# Surface energy of an electrode held at fixed potential

A Cu(100) slab faces a flat counter electrode across a vacuum gap, and a voltage source holds the potential between them. Two surface phases compete: clean Cu(100) and a second phase with a different work function. The aim is to find the energy that decides between them and its dependence on the potential. At each **Predict** prompt, write down your answer before reading on.

## 1. Premises and conventions

**Geometry.** The facing area $A$ is large, so edge effects are left out. The slab carries excess charge $\sigma$ per area on its front face, and the counter electrode carries $-\sigma$. There is no field behind the slab, so its back face stays uncharged. The elementary charge is $e>0$, and $\sigma>0$ means that the slab lacks electrons.

**Rigid response.** The excess charge of the slab lies in a plane at a fixed distance $d$ from the counter electrode. The rest of the surface charge distribution does not change with $\sigma$. The interior of the slab is neutral bulk metal.

**Energy zero.** The counter electrode is an ideal plate. An electron on it has the energy of an electron at rest in the vacuum directly in front of it, and this energy is set to zero. The plate has no other internal energy.

**Electrode potential.** If $\mu_e$ is the Fermi energy of the slab on this scale, the electrode potential is

$$U=-\frac{\mu_e}{e}.$$

**Atoms.** Atoms are exchanged as neutral atoms, each with its full set of electrons, at chemical potentials $\mu_a$ that do not depend on $U$. The temperature is zero. With $E$ the energy of slab, gap and plate together, the surface energy at charge $\sigma$ is

$$\varepsilon(\sigma)=\frac{E-\sum_a\mu_aN_a}{A}-\gamma_{\text{back}},$$

where $\gamma_{\text{back}}$ is the constant contribution of the back face. The neutral surface has $\varepsilon(0)=\gamma$.

## 2. From charge to potential

**Predict.** What is $U$ when the slab is neutral?

With $\sigma=0$ there is no field in the gap. The vacuum level just outside the slab therefore equals the one at the plate, which is zero. The Fermi energy lies below it by the work function $\Phi$, so $\mu_e=-\Phi$. The potential of zero charge is

$$U_0=\frac{\Phi}{e}.$$

Now charge the slab. Gauss's law gives a uniform gap field $\sigma/\varepsilon_0$, counted positive when it points from slab to plate. The slab is then at an electrostatic potential higher than the plate by

$$\int_0^d\frac{\sigma}{\varepsilon_0}\,dz=\frac{\sigma d}{\varepsilon_0}.$$

**Predict.** Does a positive $\sigma$ raise or lower the Fermi energy of the slab?

An electron has charge $-e$, so a higher electrostatic potential lowers its energy. The interior stays neutral, which keeps the Fermi energy at a fixed distance from the mean interior potential. The surface dipole is also unchanged by premise. The Fermi energy therefore moves by the full electrostatic shift:

$$\mu_e=-\Phi-\frac{e\sigma d}{\varepsilon_0}.$$

Dividing by $-e$ gives

$$U=U_0+\frac{\sigma}{C},\qquad C=\frac{\varepsilon_0}{d}.\tag{1}$$

Here $C$ is the capacitance per area. The explicit results (3), (5), (6), (8) and (9) use the linear relation (1) with constant $C$.

## 3. The energy at fixed charge

Move $dn$ electrons from the slab to the plate. They leave the Fermi energy $\mu_e$ and arrive at energy zero, so

$$dE=-\mu_e\,dn=eU\,dn.$$

The charge per area rises by $d\sigma=e\,dn/A$. Hence $dE=AU\,d\sigma$, and at fixed atom numbers

$$\frac{d\varepsilon}{d\sigma}=U.\tag{2}$$

**Predict.** Integrate (2) with the help of (1). Which term is linear in $\sigma$?

$$\varepsilon(\sigma)=\gamma+\int_0^\sigma\left(U_0+\frac{\sigma'}{C}\right)d\sigma'
=\gamma+U_0\sigma+\frac{\sigma^2}{2C}.\tag{3}$$

The linear term is the work of taking electrons out of the neutral surface against its work function. The quadratic term is the field energy of the gap, because

$$\frac{\varepsilon_0}{2}\left(\frac{\sigma}{\varepsilon_0}\right)^2d=\frac{\sigma^2}{2C}.$$

## 4. The energy at fixed potential

The source now holds $U$ constant, and $\sigma$ adjusts itself.

**Predict.** Is $\varepsilon$ still the quantity to minimise?

It is not, because the source also exchanges energy. To bring charge $A\sigma$ from the plate to the slab at potential difference $U$, the source gives up the energy $AU\sigma$. The energy of cell and source together, per area and up to a constant, is

$$\varepsilon(\sigma)-U\sigma.$$

Equilibrium minimises this sum, which defines the grand-canonical surface energy

$$\omega(U)=\min_\sigma\left[\varepsilon(\sigma)-U\sigma\right].\tag{4}$$

This is a Legendre transform from the variable $\sigma$ to the variable $U$.

The name "grand-canonical" follows from counting electrons. Let the slab hold $N$ electrons, and let $N_0$ be the number that makes the same set of atoms neutral. Then $\sigma=e(N_0-N)/A$, and with $U=-\mu_e/e$

$$-U\sigma=-\frac{\mu_e(N-N_0)}{A}.$$

So (4) subtracts $\mu_e$ for each electron in excess of neutrality. Each phase has its own $N_0$, since the neutral atoms exchanged with the reservoirs bring their own electrons.

**Predict.** Insert (3) into (4) and complete the square. What sign does the $U$-dependent term have?

$$\varepsilon(\sigma)-U\sigma=\gamma+\frac{\left[\sigma-C(U-U_0)\right]^2}{2C}-\frac{C}{2}(U-U_0)^2.$$

To check this, expand the square: its cross term is $-\sigma(U-U_0)$, and its last term cancels the final term on the right. Since $C>0$, the minimum lies where the square vanishes:

$$\sigma=C(U-U_0),\tag{5}$$

$$\boxed{\;\omega(U)=\gamma-\frac{C}{2}(U-U_0)^2\;}\tag{6}$$

At $U=U_0$ this gives $\omega(U_0)=\gamma$. The energy is largest at the potential of zero charge and falls on both sides of it. Field energy is stored in the gap, but the energy of cell and source together is lower than in the neutral state by $C(U-U_0)^2/2$ per area.

Differentiating (6) and comparing with (5) gives

$$\sigma=-\frac{d\omega}{dU}.\tag{7}$$

**Does the work function of the plate matter?** Suppose the plate has work function $\Phi_c$, so that an electron on it has energy $-\Phi_c$. The potential difference between the Fermi levels is then $U'=U-\Phi_c/e$. Moving charge $\sigma$ onto the slab places $\sigma/e$ electrons per area on the plate, so $\varepsilon'=\varepsilon-\Phi_c\sigma/e$. It follows that

$$\varepsilon'-U'\sigma=\varepsilon-\frac{\Phi_c\sigma}{e}-U\sigma+\frac{\Phi_c\sigma}{e}=\varepsilon-U\sigma.$$

The choice of plate shifts the potential scale and leaves $\omega$ unchanged.

## 5. Two phases at the same potential

Give phase $i$ the neutral surface energy $\gamma_i$ and the potential of zero charge $U_{0i}=\Phi_i/e$. Assume that both phases have the same $C$, which by (1) means the same distance $d$. Define

$$\Delta\gamma=\gamma_2-\gamma_1,\qquad \Delta U_0=U_{02}-U_{01},\qquad \bar U=\frac{U_{01}+U_{02}}{2}.$$

**Predict.** Each $\omega_i$ is a parabola in $U$. What shape does their difference have?

Subtract (6) for the two phases:

$$\omega_2-\omega_1=\Delta\gamma-\frac{C}{2}\left[(U-U_{02})^2-(U-U_{01})^2\right].$$

The terms in $U^2$ cancel. The bracket is a difference of squares:

$$(U-U_{02})^2-(U-U_{01})^2=(U_{01}-U_{02})(2U-U_{01}-U_{02})=-2\,\Delta U_0\,(U-\bar U).$$

Therefore

$$\boxed{\;\omega_2-\omega_1=\Delta\gamma+C\,\Delta U_0\,(U-\bar U)\;}\tag{8}$$

The difference is a straight line with slope $C(U_{02}-U_{01})$. At $U=\bar U$ it equals the neutral difference $\Delta\gamma$.

**A check through the charge.** By (7), the slope must equal $\sigma_1-\sigma_2$. Equation (5) gives

$$\sigma_1-\sigma_2=C(U-U_{01})-C(U-U_{02})=C\,\Delta U_0,$$

in agreement with (8). At the same potential, the phase with the higher work function carries the more negative charge. Lowering $U$ therefore favours it.

**Predict.** What would happen if you compared the energies $\varepsilon_i$ at the same potential and forgot the term $-U\sigma_i$?

Insert (5) into (3):

$$\varepsilon_i=\gamma_i+C(U-U_{0i})\left[U_{0i}+\frac{U-U_{0i}}{2}\right]=\gamma_i+\frac{C}{2}\left(U^2-U_{0i}^2\right).$$

The difference is

$$\varepsilon_2-\varepsilon_1=\Delta\gamma-C\,\Delta U_0\,\bar U,$$

which does not depend on $U$ at all. The whole potential dependence of (8) comes from the term $-U(\sigma_2-\sigma_1)=C\,\Delta U_0\,U$. Leaving it out removes the effect that is being sought.

## 6. The potential dependence as a dipole energy

Let phase 2 have an additional dipole moment $p$ per area relative to phase 1, positive when it points out of the slab. Such a layer raises the electrostatic potential outside relative to the interior by $p/\varepsilon_0$.

**Predict.** Does $p>0$ raise or lower the work function?

It lowers the energy of an electron outside, and hence the work function, by $ep/\varepsilon_0$. Thus

$$\Delta U_0=-\frac{p}{\varepsilon_0}.$$

By (1), the outward gap field of phase $i$ is $(U-U_{0i})/d$. The mean of the two fields is $\bar{\mathcal E}=(U-\bar U)/d$. With $C=\varepsilon_0/d$, equation (8) becomes

$$\omega_2-\omega_1=\Delta\gamma-p\,\bar{\mathcal E}.$$

The potential-dependent term $-p\,\bar{\mathcal E}$ is the energy of the additional dipole in the mean field of the two phases. An outward dipole has its energy lowered by an outward field, which fixes the sign independently.

## 7. The transition potential

For $\Delta U_0\ne0$, setting (8) to zero gives

$$U^*=\bar U-\frac{\Delta\gamma}{C\,\Delta U_0}.\tag{9}$$

**Predict.** Take $\Delta U_0>0$. Which phase is stable below $U^*$?

The slope of $\omega_2-\omega_1$ is then positive, so the difference is negative below $U^*$. Phase 2 is stable there, and phase 1 is stable above $U^*$.

When the surface changes from phase 1 to phase 2 at $U^*$, its charge jumps by

$$\sigma_2-\sigma_1=-C\,\Delta U_0.$$

The equality $\omega_1=\omega_2$ also reads $\varepsilon_1-U^*\sigma_1=\varepsilon_2-U^*\sigma_2$, or

$$U^*=\frac{\varepsilon_2-\varepsilon_1}{\sigma_2-\sigma_1}.$$

By (2), $U^*$ is also the slope of each curve $\varepsilon_i(\sigma)$ at its own charge. In a plot of energy against charge, the transition is thus the common tangent of the two curves.

**Predict.** What changes if the capacitances are $C_1\ne C_2$?

The terms in $U^2$ no longer cancel. Two derivatives of (6) give

$$\frac{d^2(\omega_2-\omega_1)}{dU^2}=C_1-C_2.$$

The difference is then a parabola, which can have up to two zeros. The straight line (8) and the single transition (9) rest on equal capacitances.

## 8. Numerical illustration: Cu(100)

Phase 1 is clean Cu(100), with the compiled work function 4.73 eV (Patra 2017). Phase 2 is a model surface phase on the same slab. Its work function is assumed to be higher by 0.5 eV, and its neutral surface energy is assumed to be higher by $\Delta\gamma$ = 40 meV/nm². The distance between charge plane and plate is assumed to be 0.5 nm for both phases.

The potentials of zero charge are $U_{01}$ = 4.73 V and $U_{02}$ = 5.23 V, with mean $\bar U$ = 4.98 V. The capacitance $C=\varepsilon_0/d$ is 0.111 elementary charges per volt and nm². The slope of the energy difference is

$C\,\Delta U_0$ = 55.3 meV/nm² per volt.

**Predict.** The neutral surfaces favour phase 1. Must $U$ go up or down from $\bar U$ to favour phase 2?

It must go down, because the slope is positive. Equation (9) gives

$U^*$ = 4.26 V.

The table lists the energies from (6), counted from $\gamma_1$, on both sides of the transition and at it.

| $U$ (V) | $\omega_1-\gamma_1$ (meV/nm²) | $\omega_2-\gamma_1$ (meV/nm²) | $\omega_2-\omega_1$ (meV/nm²) | Stable phase |
|---|---|---|---|---|
| 4.0 | −29.4 | −43.6 | −14.2 | 2 |
| 4.26 | −12.4 | −12.4 | 0 | both |
| 4.6 | −0.934 | 18.1 | 19.0 | 1 |

At $U^*$ the charges are $\sigma_1$ = −0.0524 $e$/nm² and $\sigma_2$ = −0.108 $e$/nm². Both are negative, since $U^*$ lies below both potentials of zero charge. Phase 2 holds more excess electrons, and its charging term $-C(U^*-U_{02})^2/2$ in (6) is lower than that of phase 1 by $\Delta\gamma$, which offsets the higher neutral surface energy. The transition potential is a result of the model, since it rests on the assumed properties of phase 2 and the assumed gap.